# Vibrational surface free energy in the classical harmonic limit: test program

```python
# RESULT UNDER TEST: in the classical harmonic limit, turning M bulk modes into
# M modes of a cut crystal changes the surface free energy by
#     delta_gamma = kT * sum(ln(w_surface / w_bulk)) / area,
# the sum being counted per face (a slab has two faces).
# Model: fcc crystal, nearest-neighbour central springs, (111) faces.
# K = stiffness matrix in units of the spring constant; theta = in-plane phases;
# "closed" = periodic stack of layers (bulk), "open" = slab with two faces.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Rough typical values for copper, and round assumptions
LATTICE_NM = 0.361
SPRING = 27.0                 # N/m
MASS_U = 63.55
TEMPERATURE = 500.0           # K
EXPANSION = 1.7e-5            # linear thermal expansion, 1/K
GRUNEISEN = 2.0
STIFFENING = 0.20             # assumed stiffening of surface bonds
FERMI_DOS = 0.3               # states per eV and atom, both spins
ADATOM_EV = 0.7               # adatom formation energy
COVERAGE = 0.10               # adsorbed atoms per surface atom
STATIC_J_M2 = 1.8             # static surface energy
LAYERS, MESH = 20, 16

K_B = const.k / const.e       # eV/K
kT = K_B * TEMPERATURE
bond_nm = LATTICE_NM / np.sqrt(2)
area = np.sqrt(3) / 2 * bond_nm**2
quantum = const.hbar * np.sqrt(SPRING / (MASS_U * const.atomic_mass)) / const.e
TO_J_M2 = const.e / 1e-18

# Bond directions, each with its in-plane lattice translation
a1 = np.array([1.0, 0.0, 0.0])
a2 = np.array([0.5, np.sqrt(3) / 2, 0.0])
up = np.array([0.5, 1 / (2 * np.sqrt(3)), np.sqrt(2 / 3)])
IN_PLANE = [(a1, (1, 0)), (a2, (0, 1)), (a2 - a1, (-1, 1))]
UPWARD = [(up, (0, 0)), (up - a1, (-1, 0)), (up - a2, (0, -1))]
for direction, _ in IN_PLANE + UPWARD:
    assert abs(np.linalg.norm(direction) - 1) < 1e-12


def phase_mesh(n):
    t = 2 * np.pi * (np.arange(n) + 0.5) / n
    return np.array([(x, y) for x in t for y in t])


def stiffness(layers, theta, closed, edge=1.0):
    """edge scales the springs that touch an outermost layer of a slab."""
    K = np.zeros((len(theta), layers, 3, layers, 3), complex)
    for i in range(layers):
        outer = (not closed) and i in (0, layers - 1)
        for e, c in IN_PLANE:
            w = 2 * (1 - np.cos(theta @ np.array(c)))
            w = w * (edge if outer else 1.0)
            K[:, i, :, i, :] += w[:, None, None] * np.outer(e, e)
        if i == layers - 1 and not closed:
            continue
        j = (i + 1) % layers
        touches = (not closed) and (i == 0 or j == layers - 1)
        for e, c in UPWARD:
            P = np.outer(e, e) * (edge if touches else 1.0)
            ph = np.exp(1j * (theta @ np.array(c)))[:, None, None]
            K[:, i, :, i, :] += P
            K[:, j, :, j, :] += P
            K[:, i, :, j, :] -= P * ph
            K[:, j, :, i, :] -= P * ph.conj()
    return K.reshape(len(theta), 3 * layers, 3 * layers)


def log_sum(K):
    """Mean over wave vectors of the summed ln(frequency)."""
    return 0.5 * np.linalg.slogdet(K)[1].mean()


def mode_free_energy(energy, temperature):
    t = K_B * temperature
    return t * np.log(2 * np.sinh(energy / (2 * t)))


# One classical mode: phase-space integral (units with hbar = 1)
m, k, t = 1.7, 0.9, 2.3
zp = quad(lambda p: np.exp(-p * p / (2 * m * t)), -np.inf, np.inf)[0]
zq = quad(lambda q: np.exp(-k * q * q / (2 * t)), -np.inf, np.inf)[0]
assert abs(zp * zq / (2 * np.pi) - t / np.sqrt(k / m)) < 1e-7
# One quantum mode: explicit sum over levels
levels = 0.03 * (np.arange(4000) + 0.5)
level_sum = -kT * np.log(np.exp(-levels / kT).sum())
assert abs(level_sum - mode_free_energy(0.03, TEMPERATURE)) < 1e-12

theta = phase_mesh(MESH)
K_open = stiffness(LAYERS, theta, False)
K_closed = stiffness(LAYERS, theta, True)
eig_open = np.linalg.eigvalsh(K_open)
eig_closed = np.linalg.eigvalsh(K_closed)
assert eig_open.min() > 0 and eig_closed.min() > 0
e_open = quantum * np.sqrt(eig_open)
e_closed = quantum * np.sqrt(eig_closed)

# Summed logarithm of frequency ratios per surface atom (two faces)
log_ratio = 0.5 * np.log(e_open / e_closed).sum(axis=1).mean()
gamma = kT * log_ratio / area


def exact_gamma(temperature):
    f_open = mode_free_energy(e_open, temperature).sum(axis=1).mean()
    f_closed = mode_free_energy(e_closed, temperature).sum(axis=1).mean()
    return (f_open - f_closed) / (2 * area)


# Closed stack against 3x3 Bloch matrices of the infinite crystal
bloch_sum = 0.0
for t3 in 2 * np.pi * np.arange(LAYERS) / LAYERS:
    D = np.zeros((len(theta), 3, 3))
    for bonds, extra in ((IN_PLANE, 0.0), (UPWARD, t3)):
        for e, c in bonds:
            w = 2 * (1 - np.cos(theta @ np.array(c) + extra))
            D += w[:, None, None] * np.outer(e, e)
    bloch_sum += log_sum(D)
assert abs(bloch_sum - log_sum(K_closed)) < 1e-8

# Classical law against exact quantum free energies at high temperature
HOT = 5000.0
hot_classical = K_B * HOT * log_ratio / area
assert abs(exact_gamma(HOT) / hot_classical - 1) < 1e-3

# Slab-only route without any bulk calculation; the tolerance covers the
# interaction of the two faces, which falls as 1/layers^2
double_sum = log_sum(stiffness(2 * LAYERS, theta, False))
slab_only = 0.5 * (2 * log_sum(K_open) - double_sum)
assert abs(slab_only - log_ratio) < 0.01
# Finer wave-vector mesh
fine = phase_mesh(24)
fine_ratio = 0.5 * (log_sum(stiffness(LAYERS, fine, False))
                    - log_sum(stiffness(LAYERS, fine, True)))
assert abs(fine_ratio - log_ratio) < 0.005

# Masses cancel: make one outer layer three times heavier in both systems
mass = np.ones(3 * LAYERS)
mass[:3] = 3.0
scale = 1 / np.sqrt(np.outer(mass, mass))
heavy_open = np.linalg.eigvalsh(K_open * scale)
heavy_closed = np.linalg.eigvalsh(K_closed * scale)
heavy_ratio = 0.25 * np.log(heavy_open / heavy_closed).sum(axis=1).mean()
assert abs(heavy_ratio - log_ratio) < 1e-8
assert np.abs(heavy_open - eig_open).max() > 0.01

# Cutting springs raises no ordered frequency
assert np.all(eig_open <= eig_closed + 1e-9)
assert log_ratio < 0

# Unequal counts: slab against one bulk layer less has three extra modes
def unequal(temperature):
    f = (mode_free_energy(e_open, temperature).sum(axis=1).mean()
         - (LAYERS - 1) / LAYERS
         * mode_free_energy(e_closed, temperature).sum(axis=1).mean())
    return f / (K_B * temperature)


count_shift = unequal(2 * HOT) - unequal(HOT)
assert abs(count_shift + 3 * np.log(2)) < 1e-3

# Entropy by finite differences; the excess energy vanishes classically
entropy = -K_B * log_ratio / area
hot_entropy = -(exact_gamma(HOT + 10) - exact_gamma(HOT - 10)) / 20
assert abs(hot_entropy / entropy - 1) < 1e-3
hot_energy = exact_gamma(HOT) + HOT * hot_entropy
assert abs(hot_energy / hot_classical) < 1e-3

# First quantum correction from the trace of the dynamical matrix
quantum_shift = exact_gamma(TEMPERATURE) - gamma
trace_shift = -quantum**2 / (8 * kT * area)
assert abs(quantum_shift / trace_shift - 1) < 0.02

# Local estimate: force constants of one atom with all others held fixed
local_open = np.linalg.eigvalsh(K_open[:, :3, :3].mean(axis=0))
local_closed = np.linalg.eigvalsh(K_closed[:, :3, :3].mean(axis=0))
local_ratio = 0.5 * np.log(local_open / local_closed).sum()

# Rough sizes of neglected effects; shifts and sizes are in eV/nm^2.
# Softening: all springs touching an outermost layer are weakened. In-plane
# bonds are held to the bulk spacing and cannot lengthen extra; softening only
# the bonds to the second layer gives about half the shift.
# Adatoms: the bare formation energy leaves out the soft adatom modes and the
# two hollow sites per surface atom, which raise the size to the order of
# 1e-6 eV/nm^2, still negligible.
# Adsorbates: the added modes are given the geometric mean bulk energy. An atom
# held by three springs of this model has softer modes and nearly twice the shift.
def edge_shift(factor):
    K = stiffness(LAYERS, theta, False, factor)
    return kT * 0.5 * (log_sum(K) - log_sum(K_open)) / area


softening = 6 * GRUNEISEN * EXPANSION * TEMPERATURE
soft_shift = edge_shift(1 - softening)
stiff_shift = edge_shift(1 + STIFFENING)
area_growth = 2 * EXPANSION * TEMPERATURE
electron_size = np.pi**2 / 6 * kT**2 * FERMI_DOS / area
adatom_size = kT * np.exp(-ADATOM_EV / kT) / area
mean_energy = np.exp(np.log(e_closed).mean())
adsorbate_shift = COVERAGE * 3 * kT * np.log(mean_energy / kT) / area

print(f"Lattice constant (rough): {LATTICE_NM:.3f} nm")
print(f"Spring constant (rough): {SPRING:.1f} N/m")
print(f"Atomic mass: {MASS_U:.2f} u")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Bond length: {bond_nm:.4f} nm")
print(f"Area per surface atom: {area:.5f} nm^2")
print(f"Layers: {LAYERS}; modes per wave vector: {3 * LAYERS}")
print(f"In-plane wave vectors: {len(theta)}")
print(f"Energy hbar*sqrt(spring/mass): {1e3 * quantum:.3f} meV")
print(f"Highest bulk mode on mesh: {1e3 * e_closed.max():.2f} meV")
print(f"Geometric mean bulk mode: {1e3 * mean_energy:.2f} meV")
print(f"Summed log ratio per surface atom: {log_ratio:.4f}")
print(f"  same, slab-only route: {slab_only:.4f}")
print(f"  same, finer mesh: {fine_ratio:.4f}")
print(f"  same, heavy outer layer: {heavy_ratio:.4f}")
print(f"Mean ratio if 3 modes carry it: {np.exp(log_ratio / 3):.4f}")
print("Local force constants, surface (spring units):",
      " ".join(f"{v:.3f}" for v in local_open))
print("Local force constants, bulk (spring units):",
      " ".join(f"{v:.3f}" for v in local_closed))
print(f"Local estimate of summed log ratio: {local_ratio:.4f}")
print(f"Classical delta gamma: {gamma:.4f} eV/nm^2")
print(f"Classical delta gamma: {gamma * TO_J_M2:.4f} J/m^2")
print(f"Excess entropy: {1e3 * entropy:.4f} meV/(K nm^2)")
print(f"Static surface energy (rough): {STATIC_J_M2:.1f} J/m^2")
share = abs(gamma) * TO_J_M2 / STATIC_J_M2
print(f"Size of delta gamma / static energy: {100 * share:.2f} %")
for T in (100.0, 200.0, 300.0, 500.0, 800.0):
    print(f"T = {T:.0f} K: classical {K_B * T * log_ratio / area:.4f}, "
          f"exact harmonic {exact_gamma(T):.4f} eV/nm^2")
print(f"Unequal count, F/kT shift on doubling T: {count_shift:.4f}")
print(f"  three times -ln 2: {-3 * np.log(2):.4f}")
print(f"Quantum shift, exact: {quantum_shift:.5f} eV/nm^2")
print(f"Quantum shift, trace formula: {trace_shift:.5f} eV/nm^2")
print(f"Thermal expansion (rough): {EXPANSION:.1e} 1/K")
print(f"Gruneisen parameter (rough): {GRUNEISEN:.1f}")
print(f"Assumed softening of all surface bonds, in-plane ones included: {100 * softening:.1f} %")
print(f"  shift of delta gamma: {soft_shift:.4f} eV/nm^2")
print(f"Assumed surface bond stiffening: {100 * STIFFENING:.0f} %")
print(f"  shift of delta gamma: {stiff_shift:.4f} eV/nm^2")
print(f"Thermal growth of area: {100 * area_growth:.2f} %")
print(f"Fermi-level states (rough): {FERMI_DOS:.1f} per eV and atom")
print(f"  electronic size: {electron_size:.4f} eV/nm^2")
print(f"Adatom formation energy (rough): {ADATOM_EV:.1f} eV")
print(f"  adatom size from bare formation energy only: {adatom_size:.1e} eV/nm^2")
print(f"Assumed adsorbate coverage: {COVERAGE:.2f} per surface atom")
print(f"  shift if added modes have the geometric mean bulk energy: {adsorbate_shift:.4f} eV/nm^2")
print("success")
```

Printed output:

```
Lattice constant (rough): 0.361 nm
Spring constant (rough): 27.0 N/m
Atomic mass: 63.55 u
Temperature: 500 K
Thermal energy kT: 0.04309 eV
Bond length: 0.2553 nm
Area per surface atom: 0.05643 nm^2
Layers: 20; modes per wave vector: 60
In-plane wave vectors: 256
Energy hbar*sqrt(spring/mass): 10.528 meV
Highest bulk mode on mesh: 29.71 meV
Geometric mean bulk mode: 19.39 meV
Summed log ratio per surface atom: -0.5811
  same, slab-only route: -0.5808
  same, finer mesh: -0.5814
  same, heavy outer layer: -0.5811
Mean ratio if 3 modes carry it: 0.8239
Local force constants, surface (spring units): 2.000 3.500 3.500
Local force constants, bulk (spring units): 4.000 4.000 4.000
Local estimate of summed log ratio: -0.4801
Classical delta gamma: -0.4437 eV/nm^2
Classical delta gamma: -0.0711 J/m^2
Excess entropy: 0.8873 meV/(K nm^2)
Static surface energy (rough): 1.8 J/m^2
Size of delta gamma / static energy: 3.95 %
T = 100 K: classical -0.0887, exact harmonic -0.1149 eV/nm^2
T = 200 K: classical -0.1775, exact harmonic -0.1914 eV/nm^2
T = 300 K: classical -0.2662, exact harmonic -0.2756 eV/nm^2
T = 500 K: classical -0.4437, exact harmonic -0.4494 eV/nm^2
T = 800 K: classical -0.7099, exact harmonic -0.7134 eV/nm^2
Unequal count, F/kT shift on doubling T: -2.0796
  three times -ln 2: -2.0794
Quantum shift, exact: -0.00568 eV/nm^2
Quantum shift, trace formula: -0.00570 eV/nm^2
Thermal expansion (rough): 1.7e-05 1/K
Gruneisen parameter (rough): 2.0
Assumed softening of all surface bonds, in-plane ones included: 10.2 %
  shift of delta gamma: -0.1474 eV/nm^2
Assumed surface bond stiffening: 20 %
  shift of delta gamma: 0.2536 eV/nm^2
Thermal growth of area: 1.70 %
Fermi-level states (rough): 0.3 per eV and atom
  electronic size: 0.0162 eV/nm^2
Adatom formation energy (rough): 0.7 eV
  adatom size from bare formation energy only: 6.7e-08 eV/nm^2
Assumed adsorbate coverage: 0.10 per surface atom
  shift if added modes have the geometric mean bulk energy: -0.1828 eV/nm^2
success
```
